# First-order splitting of donor 2p0 and 2p± levels by mass anisotropy: test program

```python
"""
Result under test: for a donor electron in one ellipsoidal valley,
    E(2p+-) - E(2p0) = (1/10) Ry m0 (1/mt - 1/ml)   to first order in anisotropy.
mt, ml : transverse and longitudinal mass;  1/m0 = (2/mt + 1/ml)/3
Ry, a  : effective Rydberg and Bohr radius made with m0 and permittivity eps
gamma  : m0 (1/mt - 1/ml), the dimensionless anisotropy
Reduced units: energy in Ry, length in a, so H = p^2 - 2/r when gamma = 0.
"""
from functools import lru_cache
from math import gamma as gamma_function
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import eval_genlaguerre, gammaln

# ---- n = 2 orbitals: derivatives and integrals taken numerically in 3D ----
r_nodes, r_weights = np.polynomial.laguerre.laggauss(24)
c_nodes, c_weights = np.polynomial.legendre.leggauss(10)
phi_nodes = 2 * np.pi * np.arange(12) / 12
R, C, PHI = np.meshgrid(r_nodes, c_nodes, phi_nodes, indexing="ij")
S = np.sqrt(1 - C**2)
POINTS = np.array([R * S * np.cos(PHI), R * S * np.sin(PHI), R * C])
VOLUME = (r_weights[:, None, None] * c_weights[None, :, None]
          * (2 * np.pi / 12) * R**2 * np.exp(R))


def radius(q):
    return np.sqrt(q[0]**2 + q[1]**2 + q[2]**2)


orbitals = [
    lambda q: (2 - radius(q)) * np.exp(-radius(q) / 2) + 0j,
    lambda q: q[2] * np.exp(-radius(q) / 2) + 0j,
    lambda q: (q[0] + 1j * q[1]) * np.exp(-radius(q) / 2),
    lambda q: (q[0] - 1j * q[1]) * np.exp(-radius(q) / 2),
]


def inner(f, g):
    return np.sum(VOLUME * np.conj(f) * g)


def derivative(function, axis, step=1e-4):
    shift = np.zeros((3, 1, 1, 1))
    shift[axis] = step
    return (function(POINTS + shift) - function(POINTS - shift)) / (2 * step)


values = [f(POINTS) for f in orbitals]
norms = [np.sqrt(inner(v, v).real) for v in values]
values = [v / n for v, n in zip(values, norms)]
slopes = [[derivative(f, k) / n for k in range(3)]
          for f, n in zip(orbitals, norms)]
p_squared = np.array([[sum(inner(a[k], b[k]) for k in range(3))
                       for b in slopes] for a in slopes])
pz_squared = np.array([[inner(a[2], b[2]) for b in slopes] for a in slopes])
perturbation = (p_squared - 3 * pz_squared) / 3     # H' divided by gamma

# virial theorem, angular fractions, and absence of any mixing in n = 2
assert np.allclose(np.diag(p_squared).real, 1 / 4, atol=1e-6)
fraction = (np.diag(pz_squared) / np.diag(p_squared)).real
assert np.allclose(fraction, [1 / 3, 3 / 5, 1 / 5, 1 / 5], atol=1e-6)
assert np.allclose(perturbation, np.diag([0, -1/15, 1/30, 1/30]), atol=1e-6)

# ---- full anisotropic Hamiltonian, odd parity, fixed m ----


@lru_cache(maxsize=None)
def matrices(m, n_radial, n_angular):
    """Matrices of p^2, pz^2 and 1/r in Laguerre functions times Y_lm."""
    r, w = np.polynomial.laguerre.laggauss(45)
    f, df = [], []
    for n in range(n_radial):
        scale = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 5)))
        lag = eval_genlaguerre(n, 4, r)
        dlag = -eval_genlaguerre(n - 1, 5, r) if n > 0 else 0 * r
        f.append(scale * r * lag)
        df.append(scale * (lag + r * dlag - r * lag / 2))
    f, df = np.array(f), np.array(df)
    weight = w * r**2
    size = n_radial * n_angular
    p2, inverse_r = np.zeros((size, size)), np.zeros((size, size))
    z_parts = np.zeros((n_angular + 1, size, len(r)))

    def coupling(l):
        return np.sqrt((l**2 - m**2) / (4 * l**2 - 1))

    for i in range(n_angular):
        l = 2 * i + 1
        block = slice(i * n_radial, (i + 1) * n_radial)
        p2[block, block] = ((df * weight) @ df.T
                            + l * (l + 1) * (f * w) @ f.T)
        inverse_r[block, block] = (f * weight / r) @ f.T
        z_parts[i, block] = coupling(l) * (df + (l + 1) * f / r)
        z_parts[i + 1, block] = coupling(l + 1) * (df - l * f / r)
    pz2 = sum((part * weight) @ part.T for part in z_parts)
    return p2, pz2, inverse_r


def level(inv_mt, inv_ml, m, n_radial=20, n_angular=8):
    """Lowest odd level; inverse masses are in units of 1/m0."""
    p2, pz2, inverse_r = matrices(m, n_radial, n_angular)
    h = inv_mt * (p2 - pz2) + inv_ml * pz2 - 2 * inverse_r
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]


def full_levels(g, **basis):
    return [level(1 + g / 3, 1 - 2 * g / 3, m, **basis) for m in (0, 1)]


def full_splitting(g, **basis):
    e0, e1 = full_levels(g, **basis)
    return e1 - e0


# isotropic limits, also with a mass that the basis was not made for
for m in (0, 1):
    assert abs(level(1, 1, m) + 1 / 4) < 1e-9
    assert abs(level(1.2, 1.2, m) + 1 / (4 * 1.2)) < 1e-6
# rotational sum rule for pz^2 in the l = 1 block
p2_test, pz2_m0, _ = matrices(0, 20, 8)
pz2_m1 = matrices(1, 20, 8)[1]
assert np.allclose((pz2_m0 + 2 * pz2_m1)[:20, :20], p2_test[:20, :20],
                   atol=1e-8)

# the law itself: slope of the full splitting at zero anisotropy
step = 0.01
slope = (full_splitting(step) - full_splitting(-step)) / (2 * step)
assert abs(slope - 1 / 10) < 1e-4


# reference masses that agree in the isotropic limit give the same first order
def reference_masses(g):
    mt, ml = 1 / (1 + g / 3), 1 / (1 - 2 * g / 3)
    return [1.0, (mt**2 * ml)**(1 / 3), mt]


for choice in range(3):
    errors = [abs(reference_masses(g)[choice]**2 * g / 10
                  / full_splitting(g) - 1) for g in (0.04, 0.02)]
    assert errors[1] < 0.6 * errors[0] and errors[1] < 0.03

# ---- silicon-like example, rough typical parameters ----
mt, ml, eps = 0.19, 0.92, 11.7
m0 = 3 / (2 / mt + 1 / ml)
anisotropy = m0 * (1 / mt - 1 / ml)
rydberg_h = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
Ry = 1e3 * rydberg_h * m0 / eps**2                   # meV
a = bohr_nm * eps / m0                               # nm
first = Ry * m0 * (1 / mt - 1 / ml) / 10
first_p0 = -Ry / 4 - anisotropy * Ry / 15
first_p1 = -Ry / 4 + anisotropy * Ry / 30
full_p0, full_p1 = [Ry * e for e in full_levels(anisotropy)]
full = full_p1 - full_p0
small_basis = Ry * full_splitting(anisotropy, n_radial=14, n_angular=6)
assert abs(small_basis / full - 1) < 0.005

# ellipsoidal trial functions: a separate upper bound for each level
cosines = (c_nodes_fine := np.polynomial.legendre.leggauss(60))[0] / 2 + 0.5
cos_weights = c_nodes_fine[1] / 2


def trial_energy(log_lengths, m):
    across, along = np.exp(log_lengths)
    density = 3 * cosines**2 if m == 0 else 1.5 * (1 - cosines**2)
    t_across, t_along = (2 / 5, 3 / 5) if m == 0 else (4 / 5, 1 / 5)
    distance = np.sqrt(across**2 * (1 - cosines**2) + along**2 * cosines**2)
    return (t_across * (m0 / mt) / across**2 + t_along * (m0 / ml) / along**2
            - np.sum(cos_weights * density / distance))


trial = [Ry * minimize(trial_energy, np.log([2.0, 1.5]), args=(m,),
                       method="Nelder-Mead").fun for m in (0, 1)]
for bound, energy in zip(trial, (full_p0, full_p1)):
    assert energy <= bound + 1e-6 and bound - energy < 0.03 * abs(energy)

ten_percent = brentq(lambda g: full_splitting(g) / (g / 10) - 1.1, 0.01, 1.0)

# ---- rough estimates for neglected effects, isotropic hydrogenic orbitals ----
# These are not the sizes of the effects in the anisotropic silicon states.
# Core: first-order expectation values. First order fails for 1s, because this
# abruptly unscreened core, solved exactly, binds a very deep s level.
# Stark: only the 2s-2p pair is kept, with first-order gaps. For 2p+- in silicon
# the higher s and d states outweigh 2s, and both combinations move down.
core_nm = 0.235
x_core = core_nm / a
inside_2p = quad(lambda r: r**3 * np.exp(-r) / 24, 0, x_core)[0]
inside_1s = quad(lambda r: 4 * r * np.exp(-2 * r), 0, x_core)[0]
core_2p = 2 * Ry * (eps - 1) * inside_2p
core_1s = 2 * Ry * (eps - 1) * inside_1s

density_cm3 = 1e15
density_nm3 = density_cm3 * 1e-21
neighbour = gamma_function(4 / 3) * (4 * np.pi * density_nm3 / 3)**(-1 / 3)
mean_distance = quad(lambda s: 4 * np.pi * density_nm3 * s**3
                     * np.exp(-4 * np.pi * density_nm3 * s**3 / 3),
                     0, 10 * neighbour)[0]
assert abs(mean_distance / neighbour - 1) < 1e-6
dipole = abs(inner(values[0], POINTS[2] * values[1]))
dipole_x = abs(inner(values[0], POINTS[0] * (values[2] + values[3]))
               / np.sqrt(2))
assert abs(dipole - 3) < 1e-6 and abs(dipole_x - 3) < 1e-6
stark = 2 * Ry * dipole * (a / neighbour)**2
stark_p0 = stark**2 / (anisotropy * Ry / 15)
stark_p1 = stark**2 / (anisotropy * Ry / 30)
quadrupole = (3 * POINTS[2]**2 - R**2) / 2
quad_difference = (inner(values[1], quadrupole * values[1])
                   - inner(values[2], quadrupole * values[2])).real
assert abs(quad_difference - 18) < 1e-6
gradient_shift = 2 * Ry * quad_difference * (a / neighbour)**3
temperature = 10.0
thermal = 1e3 * const.k * temperature / const.e
population = np.exp(-(first_p0 + Ry) / thermal)
to_wavenumber = 1e-3 * const.e / (const.h * const.c * 100)

print(f"<p^2> in 2p, units (hbar/a)^2: {p_squared[1, 1].real:.4f}")
print(f"<pz^2>/<p^2> in 2p0: {fraction[1]:.4f}")
print(f"<pz^2>/<p^2> in 2p+-: {fraction[2]:.4f}")
print(f"first-order shift / (gamma Ry), 2s: {abs(perturbation[0, 0]):.5f}")
print(f"first-order shift / (gamma Ry), 2p0: {perturbation[1, 1].real:.5f}")
print(f"first-order shift / (gamma Ry), 2p+-: {perturbation[2, 2].real:.5f}")
print(f"slope of full splitting at gamma=0, Ry: {slope:.5f}")
for g in (0.05, 0.1, 0.2, 0.4, 0.8):
    print(f"gamma={g:.2f}: full/first-order splitting = "
          f"{full_splitting(g) / (g / 10):.4f}")
print(f"gamma where full is 10% above first order: {ten_percent:.3f}")
print(f"input mt, ml (free-electron masses): {mt}, {ml}")
print(f"input relative permittivity: {eps}")
print(f"mean mass m0 (free-electron masses): {m0:.4f}")
print(f"anisotropy gamma: {anisotropy:.4f}")
print(f"effective Rydberg: {Ry:.2f} meV")
print(f"effective Bohr radius: {a:.3f} nm")
print(f"isotropic n=2 level: {-Ry / 4:.3f} meV")
print(f"first-order 2p0 level: {first_p0:.3f} meV")
print(f"first-order 2p+- level: {first_p1:.3f} meV")
print(f"first-order splitting: {first:.3f} meV")
print(f"first-order splitting: {first * to_wavenumber:.1f} cm^-1")
print(f"full 2p0 level: {full_p0:.3f} meV")
print(f"full 2p+- level: {full_p1:.3f} meV")
print(f"full splitting: {full:.3f} meV")
print(f"full splitting: {full * to_wavenumber:.1f} cm^-1")
print(f"full splitting, smaller basis: {small_basis:.3f} meV")
print(f"full/first-order splitting: {full / first:.3f}")
print(f"trial-function 2p0, 2p+-: {trial[0]:.3f}, {trial[1]:.3f} meV")
for name, mass in zip(("geometric mean mass", "transverse mass"),
                      reference_masses(anisotropy)[1:]):
    print(f"formula with {name}: {first * mass**2:.3f} meV")
print(f"first-order splitting for eps=11.4: {first * (eps / 11.4)**2:.3f} meV")
print(f"full splitting for eps=11.4: {full * (eps / 11.4)**2:.3f} meV")
print(f"core radius used: {core_nm} nm")
print(f"isotropic first-order core term, 2p: {core_2p * 1e3:.2g} ueV")
print(f"isotropic first-order core term, 1s: {core_1s:.2g} meV")
print(f"donor density: {density_cm3:.0e} cm^-3")
print(f"mean nearest-neighbour distance: {neighbour:.1f} nm")
print(f"2s-2p coupling by charged neighbour: {stark:.2g} meV")
print(f"isotropic two-level Stark term of 2p0, field along axis: {stark_p0:.2g} meV")
print(f"isotropic two-level Stark term of 2p+-, field across axis: {stark_p1:.2g} meV")
print(f"isotropic field-gradient change of splitting: {gradient_shift:.2g} meV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.3f} meV")
print(f"Boltzmann factor, first-order 2p0 to hydrogenic 1s: {population:.1e}")
print("no test failed")
```

Output:

```
<p^2> in 2p, units (hbar/a)^2: 0.2500
<pz^2>/<p^2> in 2p0: 0.6000
<pz^2>/<p^2> in 2p+-: 0.2000
first-order shift / (gamma Ry), 2s: 0.00000
first-order shift / (gamma Ry), 2p0: -0.06667
first-order shift / (gamma Ry), 2p+-: 0.03333
slope of full splitting at gamma=0, Ry: 0.10000
gamma=0.05: full/first-order splitting = 1.0104
gamma=0.10: full/first-order splitting = 1.0218
gamma=0.20: full/first-order splitting = 1.0482
gamma=0.40: full/first-order splitting = 1.1177
gamma=0.80: full/first-order splitting = 1.3684
gamma where full is 10% above first order: 0.356
input mt, ml (free-electron masses): 0.19, 0.92
input relative permittivity: 11.7
mean mass m0 (free-electron masses): 0.2583
anisotropy gamma: 1.0788
effective Rydberg: 25.68 meV
effective Bohr radius: 2.397 nm
isotropic n=2 level: -6.419 meV
first-order 2p0 level: -8.265 meV
first-order 2p+- level: -5.496 meV
first-order splitting: 2.770 meV
first-order splitting: 22.3 cm^-1
full 2p0 level: -10.915 meV
full 2p+- level: -6.067 meV
full splitting: 4.848 meV
full splitting: 39.1 cm^-1
full splitting, smaller basis: 4.848 meV
full/first-order splitting: 1.750
trial-function 2p0, 2p+-: -10.894, -6.060 meV
formula with geometric mean mass: 4.289 meV
formula with transverse mass: 1.498 meV
first-order splitting for eps=11.4: 2.918 meV
full splitting for eps=11.4: 5.106 meV
core radius used: 0.235 nm
isotropic first-order core term, 2p: 0.49 ueV
isotropic first-order core term, 1s: 9.3 meV
donor density: 1e+15 cm^-3
mean nearest-neighbour distance: 55.4 nm
2s-2p coupling by charged neighbour: 0.29 meV
isotropic two-level Stark term of 2p0, field along axis: 0.045 meV
isotropic two-level Stark term of 2p+-, field across axis: 0.09 meV
isotropic field-gradient change of splitting: 0.075 meV
thermal energy at 10 K: 0.862 meV
Boltzmann factor, first-order 2p0 to hydrogenic 1s: 1.7e-09
no test failed
```
